# Why Spurious Electron Spill-Over Spoils Metal-Oxide Barriers from Semilocal Supercells: a numerical check

```python
"""
Result under test: in a metal/oxide/metal supercell whose functional puts the
oxide conduction band minimum (CBM) below the metal Fermi level, electrons
spill into the oxide and lift its bands. The barrier read at mid-slab then
depends on thickness and loses memory of the metal. Adding the CBM correction
after self-consistency therefore gives a wrong barrier.

Symbols (energies in eV from the Fermi level, lengths in nm):
  bare   CBM minus Fermi level before spill-over (semilocal functional)
  shift  amount by which the functional puts the CBM too low
  w      Fermi level minus local CBM; w0 at the interface, wm at mid-slab
  C      constant in Poisson's equation w'' = C w^(3/2)
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import beta, expit

# ---------- 1. Exact two-site model: the gap exceeds the Kohn-Sham gap ------
hop, bias, repulsion = 1.0, 2.0, 5.0
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    result = np.eye(1)
    for j in range(4):
        factor = parity if j < mode else lower if j == mode else np.eye(2)
        result = np.kron(result, factor)
    return result


ops = [annihilator(j) for j in range(4)]       # A up, A down, B up, B down
num = [c.T @ c for c in ops]
ham = bias / 2 * (num[0] + num[1] - num[2] - num[3])
ham = ham + repulsion * (num[0] @ num[1] + num[2] @ num[3])
for s in (0, 1):
    ham = ham - hop * (ops[s].T @ ops[s + 2] + ops[s + 2].T @ ops[s])
count = np.rint(np.diag(sum(num))).astype(int)
energy = {}
for n_el in range(5):
    idx = np.where(count == n_el)[0]
    values, vectors = np.linalg.eigh(ham[np.ix_(idx, idx)])
    energy[n_el] = values[0]
    if n_el == 2:
        site_a = np.diag(num[0] + num[1])[idx]
        occ_a = float(site_a @ vectors[:, 0] ** 2)
true_gap = energy[3] + energy[1] - 2 * energy[2]


def ks_dimer(delta):
    return np.linalg.eigh(np.array([[delta / 2, -hop], [-hop, -delta / 2]]))


delta_ks = brentq(lambda d: 2 * ks_dimer(d)[1][0, 0] ** 2 - occ_a, -50, 50)
ks_levels = ks_dimer(delta_ks)[0]
ks_gap = ks_levels[1] - ks_levels[0]
assert abs(ks_gap - 2 * hop / np.sqrt(1 - (occ_a - 1) ** 2)) < 1e-8
assert true_gap > ks_gap + 0.1
ks_affinity_level = energy[2] - energy[1] + ks_gap
true_affinity_level = energy[3] - energy[2]
reservoir = 0.5 * (ks_affinity_level + true_affinity_level)
stable_n = min(energy, key=lambda n: energy[n] - reservoir * n)
assert stable_n == 2 and reservoir > ks_affinity_level


# ---------- 2. Smooth local functional in a crystal: no discontinuity -------
def crystal(cells, extra):
    """Two-site-cell ring; returns total energy and Kohn-Sham gap."""
    k = 2 * np.pi * np.arange(cells) / cells
    coupling2 = 2 + 2 * np.cos(k)
    edge = cells // 2
    occ_low, occ_up = np.full(cells, 2.0), np.zeros(cells)
    if extra > 0:
        occ_up[edge] = 1.0
    if extra < 0:
        occ_low[edge] = 1.0
    external = np.array([1.0, -1.0])
    dens = np.array([0.7, 1.3])
    for _ in range(2000):
        local = dens - (2 / 3) * dens ** (1 / 3)
        pot = external + local
        half = (pot[0] - pot[1]) / 2
        root = np.sqrt(half ** 2 + coupling2)
        weight = 0.5 * (1 - half / root)
        n_a = np.sum(occ_low * weight + occ_up * (1 - weight)) / cells
        n_b = np.sum(occ_low + occ_up) / cells - n_a
        out = np.array([n_a, n_b])
        error = np.max(abs(out - dens))
        if error < 1e-12:
            break
        dens = dens + 0.3 * (out - dens)
    assert error < 1e-11
    band = np.sum(occ_low * (pot.mean() - root) + occ_up * (pot.mean() + root))
    functional = 0.5 * out ** 2 - 0.5 * out ** (4 / 3)
    total = band + cells * np.sum(functional - local * out)
    return total, 2 * root[edge]


gap_excess = {}
for cells in (40, 80, 160):
    e_mid, gap_local = crystal(cells, 0)
    e_gap = crystal(cells, 1)[0] + crystal(cells, -1)[0] - 2 * e_mid
    gap_excess[cells] = e_gap - gap_local
assert abs(gap_excess[160] / gap_excess[80] - 0.5) < 0.05
assert abs(gap_excess[160]) < 0.02

# ---------- 3. Spill-over in the oxide: Thomas-Fermi plus Poisson -----------
mass, eps_r = 0.30, 12.0
true_barrier, shift = 0.3, 1.0
bare = true_barrier - shift
w0 = -bare
hb2m = sc.hbar ** 2 / (2 * mass * sc.m_e) / sc.e * 1e18      # eV nm^2
coulomb = sc.e / sc.epsilon_0 * 1e9                          # eV nm
dens_coef = hb2m ** -1.5 / (3 * np.pi ** 2)
C = coulomb / eps_r * dens_coef
a = np.sqrt(0.8 * C)


def density(w):
    return dens_coef * np.maximum(w, 0.0) ** 1.5


# Electron density by explicit counting of plane waves in a periodic box
box = 100.0
grid = np.arange(-45, 46) * 2 * np.pi / box
k2 = grid[:, None, None] ** 2 + grid[None, :, None] ** 2 + grid ** 2
counted = 2 * np.count_nonzero(hb2m * k2 < w0) / box ** 3
assert abs(counted / density(w0) - 1) < 0.01


def half_width(wm, w_edge):
    top = np.sqrt(w_edge / wm - 1)
    value = quad(lambda s: 2 * s / np.sqrt(np.expm1(2.5 * np.log1p(s * s))),
                 0, top, limit=300)[0]
    return value * wm ** -0.25 / a


def mid_filling(w_edge, L):
    return brentq(lambda x: half_width(x, w_edge) - L / 2,
                  1e-6 * w_edge, w_edge * (1 - 1e-10), xtol=1e-14)


def solve_slab(L, dens_fn=density, eps=eps_r, screen=0.0):
    """Direct solution of Poisson's equation on half the slab."""
    def rhs(z, y):
        return np.vstack([y[1], coulomb / eps * dens_fn(y[0])])

    def ends(left, right):
        return np.array([left[0] - eps * screen * left[1] - w0, right[1]])

    z = np.linspace(0, L / 2, 201)
    start = np.vstack([w0 * (1 - 1.2 * z / L), np.full_like(z, -1.2 * w0 / L)])
    sol = solve_bvp(rhs, ends, z, start, tol=1e-7, max_nodes=20000)
    assert sol.success
    return sol


I_num = quad(lambda s: 2 * s / np.sqrt(np.expm1(2.5 * np.log1p(s * s))),
             0, 1, limit=300)[0]
I_num += quad(lambda u: 4 / np.sqrt(1 - u ** 10), 0, 2 ** -0.25)[0]
I_formula = 0.4 * beta(0.1, 0.5)
assert abs(I_num - I_formula) < 1e-7


def offset(w_edge):
    return 4 * w_edge ** -0.25 / a


def mid_asymptotic(w_edge, L):
    return (2 * I_formula / (a * (L + 2 * offset(w_edge)))) ** 4


L_example = 4.0
slab = solve_slab(L_example)
wm = mid_filling(w0, L_example)
for L in (4.0, 8.0, 16.0):
    assert abs(solve_slab(L).y[0, -1] - mid_filling(w0, L)) < 1e-5
assert abs(mid_asymptotic(w0, 4.0) / wm - 1) < 0.03
assert abs(mid_asymptotic(w0, 32.0) / mid_filling(w0, 32.0) - 1) < 1e-3

field = a * np.sqrt(w0 ** 2.5 - wm ** 2.5)                   # V/nm
assert abs(-slab.y[1, 0] / field - 1) < 1e-4
sheet = 2 * quad(lambda z: float(density(slab.sol(z)[0])), 0, L_example / 2)[0]
assert abs(sheet / (2 * eps_r * field / coulomb) - 1) < 1e-4


def memory_formula(L):
    z0 = offset(w0)
    return 2 * z0 * mid_filling(w0, L) / (w0 * (L + 2 * z0))


def memory_direct(L, d=1e-3):
    return (mid_filling(w0 + d, L) - mid_filling(w0 - d, L)) / (2 * d)


for L in (16.0, 32.0):
    assert abs(memory_formula(L) / memory_direct(L) - 1) < 0.01


# ---------- 4. Quantum supercell with metal wells and tunnelling tails ------
def quantum_mid(barrier, L, h=0.05, kT=0.01, metal=6.0, depth=3.0):
    """Self-consistent CBM at mid-slab, in eV from the Fermi level."""
    n_ox, n_all = round(L / h), round((L + metal) / h)
    hopping, dos2d = hb2m / h ** 2, 1 / (2 * np.pi * hb2m)
    m = n_ox - 1
    lap = (2 * np.eye(m) - np.eye(m, k=1) - np.eye(m, k=-1)) / h ** 2
    kinetic = hopping * (2 * np.eye(n_all) - np.eye(n_all, k=1)
                         - np.eye(n_all, k=-1))
    U, q = np.zeros(m), coulomb / eps_r
    for _ in range(150):
        pot = np.full(n_all, -depth)
        pot[1:n_ox] = barrier + U
        pot[0] = pot[n_ox] = (barrier - depth) / 2
        dens, dos = np.zeros(n_all), np.zeros(n_all)
        for sign in (1, -1):            # periodic and antiperiodic states
            H = kinetic + np.diag(pot)
            H[0, -1] = H[-1, 0] = -sign * hopping
            e, psi = eigh(H, subset_by_value=(-np.inf, 15 * kT))
            prob = psi ** 2 / (2 * h)
            dens += prob @ (dos2d * kT * np.logaddexp(0, -e / kT))
            dos += prob @ (dos2d * expit(-e / kT))
        n_in, d_in = dens[1:n_ox], dos[1:n_ox]
        new = np.linalg.solve(lap + np.diag(q * d_in), q * (n_in + d_in * U))
        change = np.max(abs(new - U))
        U = new
        if change < 2e-5:
            break
    assert change < 2e-5
    return barrier + U[n_ox // 2 - 1]


quantum = {(b, L): quantum_mid(b, L)
           for b in (bare, bare + 0.3, true_barrier) for L in (4.0, 8.0)}
drift_bad = quantum[bare, 8.0] - quantum[bare, 4.0]
drift_good = quantum[true_barrier, 8.0] - quantum[true_barrier, 4.0]
assert abs(drift_good) < 0.01 and drift_bad > 0.04
memory_quantum = (quantum[bare + 0.3, 8.0] - quantum[bare, 8.0]) / 0.3
assert abs(memory_quantum) < 0.5
assert abs(quantum[bare, 8.0] + mid_filling(w0, 8.0)) < 0.15
grid_shift = quantum_mid(bare, 4.0, h=0.025) - quantum[bare, 4.0]
metal_shift = quantum_mid(bare, 4.0, metal=9.0) - quantum[bare, 4.0]
kT_room = sc.k * 300 / sc.e
heat_shift = quantum_mid(bare, 4.0, kT=kT_room) - quantum[bare, 4.0]
assert abs(grid_shift) < 0.03
post_error = quantum[bare, 8.0] + shift - quantum[true_barrier, 8.0]
assert post_error > 0.2

# ---------- 5. Size of effects left out of the simple model -----------------
screen_length, eps_clamped, alpha, light_mass = 0.05, 4.0, 0.5, 0.20
variants = {
    "metal screening length 0.05 nm": solve_slab(4.0, screen=screen_length),
    "clamped ions, permittivity 4": solve_slab(4.0, eps=eps_clamped),
    "nonparabolicity 0.5 per eV": solve_slab(
        4.0, lambda w: density(w * (1 + alpha * np.maximum(w, 0)))),
    "lighter mass 0.20": solve_slab(
        4.0, lambda w: density(w) * (light_mass / mass) ** 1.5),
}

# ---------- Output ----------------------------------------------------------
print("TWO-SITE MODEL (units of hopping): bias", bias, "repulsion", repulsion)
print(f"true gap {true_gap:.3f}, exact Kohn-Sham gap {ks_gap:.3f}, "
      f"discontinuity {true_gap - ks_gap:.3f}")
print(f"affinity level: Kohn-Sham {ks_affinity_level:.3f}, "
      f"true {true_affinity_level:.3f}")
print(f"reservoir level {reservoir:.3f}: stable electron number {stable_n}")
print(f"LOCAL FUNCTIONAL CRYSTAL: Kohn-Sham gap {gap_local:.4f} hopping")
for cells, value in gap_excess.items():
    print(f"  {cells} cells: total-energy gap minus KS gap {value:.5f} hopping")
print("OXIDE MODEL, rough parameters")
print(f"mass {mass:.2f} m_e, relative permittivity {eps_r:.0f}")
print(f"true barrier {true_barrier:.2f} eV, CBM shift {shift:.2f} eV, "
      f"bare barrier {bare:.2f} eV")
print(f"C = {C:.4f} nm^-2 eV^-1/2, a = {a:.4f} nm^-1 eV^-1/4")
print(f"I = {I_formula:.4f}, z0 = {offset(w0):.3f} nm")
print(f"density at interface {density(w0):.4f} nm^-3, "
      f"counted {counted:.4f} nm^-3")
print(f"slab {L_example:.0f} nm: wm {wm:.4f} eV, asymptotic "
      f"{mid_asymptotic(w0, 4.0):.4f} eV")
print(f"  band lifting = barrier error {w0 - wm:.4f} eV")
print(f"  interface field {10 * field:.2f} MV/cm")
print(f"  spilled electrons, both sides {sheet * 1e14:.3e} cm^-2")
print("REPORTED BARRIER (eV) after adding the shift; true 0.1, 0.3, 0.5 eV")
for L in (2.0, 4.0, 8.0, 16.0, 32.0):
    row = [shift - mid_filling(shift - t, L) for t in (0.1, 0.3, 0.5)]
    print(f"  L {L:4.0f} nm: " + "  ".join(f"{x:.3f}" for x in row)
          + f"   memory S {memory_direct(L):.4f}")
print("QUANTUM SUPERCELL: mid-slab CBM minus Fermi level (eV)")
for b in (bare, bare + 0.3, true_barrier):
    print(f"  bare {b:+.2f} eV: L 4 nm {quantum[b, 4.0]:+.4f}, "
          f"L 8 nm {quantum[b, 8.0]:+.4f}")
print(f"  thickness drift: bare<0 {1000 * drift_bad:.1f} meV, "
      f"bare>0 {1000 * drift_good:.3f} meV")
print(f"  memory S at 8 nm {memory_quantum:.3f}")
print(f"  shift added after: {quantum[bare, 8.0] + shift:.4f} eV; "
      f"inside: {quantum[true_barrier, 8.0]:.4f} eV")
print(f"  error of adding it after {post_error:.4f} eV")
print(f"  change on halving grid step 0.05 nm {1000 * grid_shift:.2f} meV")
print(f"  change on metal 6 to 9 nm {1000 * metal_shift:.2f} meV")
print(f"  change on kT 0.010 to {kT_room:.4f} eV {1000 * heat_shift:.2f} meV")
print("NEGLECTED EFFECTS: mid-slab CBM minus Fermi level, 4 nm slab (eV)")
print(f"  simple model {-wm:+.4f}")
for name, sol in variants.items():
    print(f"  {name}: {-sol.y[0, -1]:+.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
TWO-SITE MODEL (units of hopping): bias 2.0 repulsion 5.0
true gap 3.742, exact Kohn-Sham gap 2.008, discontinuity 1.734
affinity level: Kohn-Sham 2.637, true 4.371
reservoir level 3.504: stable electron number 2
LOCAL FUNCTIONAL CRYSTAL: Kohn-Sham gap 1.2381 hopping
  40 cells: total-energy gap minus KS gap 0.01610 hopping
  80 cells: total-energy gap minus KS gap 0.00804 hopping
  160 cells: total-energy gap minus KS gap 0.00402 hopping
OXIDE MODEL, rough parameters
mass 0.30 m_e, relative permittivity 12
true barrier 0.30 eV, CBM shift 1.00 eV, bare barrier -0.70 eV
C = 1.1253 nm^-2 eV^-1/2, a = 0.9488 nm^-1 eV^-1/4
I = 4.5292, z0 = 4.609 nm
density at interface 0.4370 nm^-3, counted 0.4374 nm^-3
slab 4 nm: wm 0.2689 eV, asymptotic 0.2722 eV
  band lifting = barrier error 0.4311 eV
  interface field 5.79 MV/cm
  spilled electrons, both sides 7.680e+13 cm^-2
REPORTED BARRIER (eV) after adding the shift; true 0.1, 0.3, 0.5 eV
  L    2 nm: 0.396  0.512  0.635   memory S 0.5971
  L    4 nm: 0.679  0.731  0.789   memory S 0.2718
  L    8 nm: 0.892  0.906  0.921   memory S 0.0724
  L   16 nm: 0.978  0.979  0.982   memory S 0.0107
  L   32 nm: 0.997  0.997  0.997   memory S 0.0009
QUANTUM SUPERCELL: mid-slab CBM minus Fermi level (eV)
  bare -0.70 eV: L 4 nm -0.2564, L 8 nm -0.0889
  bare -0.40 eV: L 4 nm -0.1671, L 8 nm -0.0610
  bare +0.30 eV: L 4 nm +0.3380, L 8 nm +0.3380
  thickness drift: bare<0 167.5 meV, bare>0 0.004 meV
  memory S at 8 nm 0.093
  shift added after: 0.9111 eV; inside: 0.3380 eV
  error of adding it after 0.5730 eV
  change on halving grid step 0.05 nm 0.08 meV
  change on metal 6 to 9 nm -2.37 meV
  change on kT 0.010 to 0.0259 eV 0.41 meV
NEGLECTED EFFECTS: mid-slab CBM minus Fermi level, 4 nm slab (eV)
  simple model -0.2689
  metal screening length 0.05 nm: -0.2064
  clamped ions, permittivity 4: -0.1221
  nonparabolicity 0.5 per eV: -0.2356
  lighter mass 0.20: -0.3677
ALL CHECKS PASSED
```
